Localization length at the band centre of a uniformly disordered chain

**Definitions and conventions**

A chain has one orbital per site, hopping t > 0 between nearest neighbours, and site energies εₙ that are independent and uniform on [−W/2, W/2]. Their mean is zero and their variance is σ² = W²/12. A state of energy E obeys

t(ψₙ₊₁ + ψₙ₋₁) + εₙψₙ = Eψₙ.

The sign of t is immaterial, because ψₙ → (−1)ⁿψₙ reverses it and changes nothing else. The band centre is E = 0. The amplitudes ψₙ are taken to be real, except where travelling waves in leads are considered.

For a solution started at one end, the average of the logarithm of its amplitude grows as γn. The localization length is ξ = 1/γ, counted in sites; it refers to the amplitude, not to its square. If a chain of L sites joins two clean leads and the outgoing wave has unit amplitude, the incoming wave has an amplitude of order exp(γL). The transmission T therefore obeys, for long chains,

⟨ln T⟩ = −2L/ξ + a constant.

The scaled disorder is v = ε/t, with variance s² = σ²/t² = W²/(12t²). "Weak disorder" means leading order in s².

**The claim and its hidden assumption**

The claim is that ξ = 96t²/W² at E = 0. It comes from the following argument, valid at most other energies.

Write E = 2t cos k and define aₙ = ψₙ − e^(−ik)ψₙ₋₁. In a clean chain aₙ₊₁ = e^(ik)aₙ, so disorder alone changes |a|. A site energy subtracts vψₙ from ψₙ₊₁, and the definition of a gives

ψₙ = (e^(ik)aₙ − e^(−ik)aₙ*)/(2i sin k).

With α = v/(2 sin k) and u = e^(−2ik)aₙ*/aₙ, a number of modulus one, it follows that

aₙ₊₁ = e^(ik)aₙ[1 + iα(1 − u)].

The logarithm is expanded to second order:

ln|aₙ₊₁/aₙ| = Re[iα(1 − u) + α²(1 − u)²/2].

Here u depends on earlier sites only, so α is independent of it and the first term averages to zero. Hence

γ = (⟨α²⟩/2)(1 − 2Re⟨u⟩ + Re⟨u²⟩).

If the phase of u is uniformly distributed, both averages of u vanish. Since ⟨α²⟩ = s²/(4 sin²k) and sin²k = 1 − E²/(4t²),

γ = W²/(96t² − 24E²), or ξ = (96t² − 24E²)/W².

Setting E = 0 gives the claim. Whether the phase is uniform must be examined. From the recursion for a,

uₙ₊₁ = e^(−2ik)uₙ[1 − iα(1 − uₙ*)]/[1 + iα(1 − uₙ)].

Raise this to the power m and average in the stationary state. Terms linear in α vanish, which leaves

(1 − e^(−2ikm))⟨u^m⟩ = O(s²).

For m = 1 the bracket on the left vanishes at the band edges only. For m = 2 it vanishes also at k = π/2, the band centre. Elsewhere inside the band both averages are of order s² and the ordinary law holds. At the centre the equation for ⟨u²⟩ loses its large term, and ⟨u²⟩ may be of order one however weak the disorder is. There a clean step turns u into −u and leaves u² unchanged, so the disorder alone decides the average of u².

**A counter-example worked in full**

Consider a GaAs/AlGaAs superlattice with wells of a = 6.5 nm and barriers of b = 2.5 nm, so that the period is d = 9.0 nm. The barrier height is 0.25 eV and the masses are m_w = 0.067 and m_b = 0.090 electron masses; these are rough typical values. The further digits below serve to compare formulas at these fixed inputs and do not predict a real sample to that accuracy. An electron moves along the growth direction with no in-plane momentum.

The hopping follows from the lowest miniband. Let q be the wave number in the well and κ the decay constant in the barrier. Continuity of ψ and ψ′/m carries the pair (ψ, ψ′/m) through one period by the product of a well matrix and a barrier matrix. The well matrix has the rows

(cos qa, (m_w/q) sin qa) and (−(q/m_w) sin qa, cos qa).

The barrier matrix has the rows

(cosh κb, (m_b/κ) sinh κb) and ((κ/m_b) sinh κb, cosh κb).

The product has unit determinant, and in a Bloch state its eigenvalues are e^(±iKd). Half its trace is therefore cos Kd:

cos Kd = cos qa cosh κb + ½(ρ − 1/ρ) sin qa sinh κb, with ρ = κm_w/(qm_b).

Solving for the energy at each K gives a miniband 23.22 meV wide. Its first Fourier harmonic, whose coefficient is 2t in magnitude, gives t = 5.744 meV.

The well levels are now made random, uniform over W = 10 meV. Then

W/t = 10/5.744 = 1.741, and (W/t)² = 3.031.

The claim predicts

ξ = 96/3.031 = 31.67 periods = 285.0 nm.

The length can be found from its definition instead. For 10 000 random chains between clean leads at E = 0, the slope of ⟨ln T⟩ between 300 and 1300 periods gives

ξ = 33.89 ± 0.06 periods,

where the uncertainty is one standard error. The claim misses this by 2.22 periods, more than 30 standard errors. A second calculation solves for the stationary phase distribution of the discrete chain at this W, without expanding in the disorder. It gives 33.92 periods, or 305.3 nm.

The disorder here is not very weak, so one might blame the difference on higher orders in W. The trend excludes this. The same phase calculation gives ξW²/t² = 102.43 at W/t = 2, 104.16 at W/t = 1 and 104.82 at W/t = 0.5. As the disorder weakens, the product moves away from 96.

**The correct statement**

Let the site energies be εₙ = σηₙ, where the ηₙ are independent draws from one fixed, bounded distribution with zero mean and unit variance. The shape is held fixed as σ shrinks, because rare but strong site energies can also have a small variance, and an expansion in small kicks fails for them. At E = 0, to leading order in σ²/t²,

γ = [2π²/Γ(1/4)⁴] σ²/t² = 0.11424 σ²/t².

For the uniform distribution, σ² = W²/12, and this becomes

ξ = [6Γ(1/4)⁴/π²] t²/W² = 105.045 t²/W².

This is 9.42 % above the value 96t²/W².

**Proof**

*Slow variables.* At E = 0 the equation of motion is ψₙ₊₁ = −vₙψₙ − ψₙ₋₁. Two clean steps multiply the wave by −1, and this factor is removed by setting

xₘ = (−1)^m ψ₂ₘ, yₘ = (−1)^m ψ₂ₘ₊₁.

Substitution gives

yₘ = yₘ₋₁ − v₂ₘxₘ,
xₘ₊₁ = xₘ + v₂ₘ₊₁yₘ.

Without disorder x and y stand still. Over one pair of sites, with two independent kicks v and v′, the changes are Δy = −vx and Δx = v′y − v′vx. The last term is of second order and has zero mean, so it does not enter the averages below at order s². To that order

⟨Δx⟩ = ⟨Δy⟩ = 0, ⟨Δx²⟩ = s²y², ⟨Δy²⟩ = s²x², ⟨ΔxΔy⟩ = 0.

A Taylor expansion of any smooth function f(x, y) then gives

⟨Δf⟩ = (s²/2)(y² ∂²f/∂x² + x² ∂²f/∂y²).

*Growth.* Put x = r cos θ and y = r sin θ. For f = ln r the second derivatives are (y² − x²)/r⁴ and (x² − y²)/r⁴, so

⟨Δ ln r⟩ = (s²/2)(x² − y²)²/r⁴ = (s²/2)cos²2θ = (s²/4)(1 + cos 4θ).

This is the growth over two sites. Per site, averaged over the stationary phase,

γ = (s²/8)(1 + ⟨cos 4θ⟩).

A uniform phase would give s²/8 = W²/(96t²), the claim again.

*Motion of the phase.* For f = θ the second derivatives are 2xy/r⁴ and −2xy/r⁴. The mean drift per pair is

A = s²xy(y² − x²)/r⁴ = −(s²/2) sin 2θ cos 2θ = −(s²/4) sin 4θ.

The first derivatives are −y/r² and x/r², so the mean square step is

B = s²(y⁴ + x⁴)/r⁴ = s²(1 − ½ sin²2θ) = (s²/4)(3 + cos 4θ).

*Stationary density.* For small kicks the phase density p(θ) obeys a diffusion equation with current

J = Ap − ½ d(Bp)/dθ.

In the stationary state J is constant. It is also zero. Since A is odd and B is even in θ, the reflected density p(−θ) is stationary too, with current −J; and since B is positive everywhere, the stationary density on the circle is unique. So J = −J = 0.

Differentiation gives B′ = −s² sin 4θ = 4A, that is, A = B′/4. The condition J = 0 becomes

B′p/4 = B′p/2 + Bp′/2, so p′/p = −B′/(2B),

and therefore

p(θ) ∝ (3 + cos 4θ)^(−1/2).

The strength of the disorder has dropped out. Weaker disorder takes more sites to establish this density but does not make it more uniform.

The density is largest where cos 4θ = −1, that is, where |x| = |y| and the two sublattices carry equal weight. It is there √2 times its smallest value. At these phases the random steps are smallest, and the growth rate vanishes to this order. The wave thus spends more than its even share of sites where it grows least, which lengthens ξ.

*The average.* Let β = 2θ and c = cos β. Then 1 + cos 4θ = 2c² and 3 + cos 4θ = 2(1 + c²). By symmetry β may run from 0 to π/2, where |dβ| = dc/√(1 − c²). The two square roots combine to √(1 − c⁴), so

1 + ⟨cos 4θ⟩ = 2I₂/I₀, with Iⱼ = ∫₀¹ c^j dc/√(1 − c⁴).

The substitution z = c⁴ turns both into beta integrals:

I₀ = ¼ Γ(1/4)√π/Γ(3/4),
I₂ = ¼ Γ(3/4)√π/Γ(5/4) = Γ(3/4)√π/Γ(1/4),

where Γ(5/4) = ¼Γ(1/4) was used. Hence

1 + ⟨cos 4θ⟩ = 8Γ(3/4)²/Γ(1/4)², and γ = s²[Γ(3/4)/Γ(1/4)]².

The reflection formula Γ(1/4)Γ(3/4) = π√2 removes Γ(3/4) and gives γ = 2π²s²/Γ(1/4)⁴, as stated. ∎

In numbers, ⟨cos 4θ⟩ = −0.08611. Then γ/s² = 0.12500 × 0.91389 = 0.11424, and 12/0.11424 reproduces 105.0. The discrete chain at W/t = 0.1 has the average −0.08609, and its length extrapolated to W = 0 gives 105.045. The proof used only the variance of the disorder at leading order. Site energies that take just two values ±σ accordingly extrapolate to the same 105.045, when expressed through W² = 12σ².

**Leaving the band centre**

A small energy E replaces v by v − E/t. Then y gains (E/t)x and x loses (E/t)y in each pair, which turns θ steadily by

(x·Ex/t + y·Ey/t)/r² = E/t.

The drift becomes A + E/t. Where E/t is of order s², the terms in E² are of order s⁴, so B and the growth formula keep their leading form. The balance between turning and diffusion depends on q = (E/t)/s² = Et/σ².

Let cₘ = ⟨e^(4imθ)⟩, so that c₀ = 1. In the stationary state the average of e^(4imθ) does not change:

⟨[4im(A + E/t) − 8m²B] e^(4imθ)⟩ = 0.

Writing sin 4θ and cos 4θ as exponentials and dividing by s² gives

4imq cₘ − (m/2)(cₘ₊₁ − cₘ₋₁) − 6m²cₘ − m²(cₘ₊₁ + cₘ₋₁) = 0.

Division by −m leaves

(6m − 4iq)cₘ + (m + ½)cₘ₊₁ + (m − ½)cₘ₋₁ = 0,

and γ = (s²/8)(1 + Re c₁). For large |q| the second moment c₂ is of order 1/q² and may be dropped from the equation with m = 1. Then

c₁ ≈ −½/(6 − 4iq), and Re c₁ ≈ −3/(36 + 16q²).

The correction dies out and the ordinary law returns. Solving the full recurrence shows that the correction has half its central value at

|E| = 0.1194 W²/t.

The anomaly is therefore narrow when the disorder is weak. At W/t = 0.1 the half-width is about 0.0012t. At E = 0.1t, far outside it, the discrete chain gives ξW²/t² = 95.75, where the ordinary law gives 95.76. At E = 0.5t and E = t it gives 89.99 and 71.99, against 90 and 72.

The number 96 is thus a correct limit of a different kind: first W → 0 at fixed E ≠ 0, then E → 0. At E = 0 with W → 0 the coefficient is 105. The two limits do not commute.

**What the difference means for the superlattice**

For the example, the weak-disorder coefficient gives 105.045/3.031 = 34.66 periods, or 311.9 nm. The finite-disorder value of 33.92 periods lies 2 % below this and 7 % above the claim. Through 100 periods the typical transmission factor exp(−2L/ξ) is

exp(−200/31.67) = 1.81 × 10⁻³ from the claim,
exp(−200/33.92) = 2.75 × 10⁻³ from the finite-disorder length.

The claim is too low by a factor of 1.5, because a modest error in ξ sits in an exponent.

A real superlattice of this kind breaks several assumptions of the chain. The uniform spread of well levels would have to be grown in deliberately, and accidental errors in the layers add to it. A whole well 0.28 nm too wide, about one monolayer, lowers its level by about 3 meV, as much as the intended rms spread of 10/√12 = 2.89 meV. With a rough nonparabolicity of 0.6 per eV, giving the well mass its value at the mean miniband energy reduces t to 5.585 meV. The mass also rises with energy across the miniband, and including this reduces t further, to about 5.52 meV. At fixed W, since ξ varies nearly as t², this change in the well alone shortens ξ by about 8 %. The barrier works the other way, because its mass falls below its band edge: the same coefficient applied to both layers raises t to about 6.11 meV and lengthens ξ by about 13 %. These rough inputs fix neither the sign nor the size of the net change, which can be as large as the effect in question. Second-neighbour hopping of 0.455 meV moves the energy at which k = π/2 by −0.910 meV from the miniband mean; with the higher harmonics the shift is −0.89 meV. Carrying the wave through the full layered structure, with the same spread of well levels produced by random well depths, changes ξ from the chain's value by about −1 % at k = π/2 and about +2 % at the miniband mean. If the same spread is produced by random well widths, ξ in periods changes by about +10 % and +8.5 % instead, more than the effect in question. For random well depths, the dependence of the hopping on the well levels changes ξ by −0.05 % for the same set of random levels, which is within the sampling error of about 0.1 %.

The resonance has a half-width of 0.1194 × 10²/5.744 = 2.08 meV by the weak-disorder formula. An energy offset of kT at 4 K, 0.345 meV, leaves ξ at 33.84 periods. At 300 K, kT is 25.85 meV, more than the whole miniband width, and a thermal distribution does not select the band centre. A field of 0.0681 kV/cm already tilts the levels by the half-width over one localization length.

The most serious limit is scattering. For a rough scattering time of 1 ps the level broadening is 0.658 meV, still below the half-width, but at the band-centre velocity of the chain model the electron travels only about 157 nm between collisions, about half of ξ. Under these conditions the coherent decay length of 305 nm would not be established, and a difference of 20 nm in it could not be read from a transport measurement. Seeing it would need a coherent path of several ξ, energy selection well within 2 meV, and layer control much better than one monolayer. Electron–electron interaction and in-plane scattering by rough interfaces are outside the model. The numerical output below lists the values for the chain model.

Values computed for the example and the checks

```
phase average <cos 4theta>, stationary density: -0.08611
same, discrete chain at W/t = 0.1: -0.08609
<cos 8theta>, stationary density: 0.01109
gamma t^2/variance, uniform phase: 0.12500
gamma t^2/variance, true phase: 0.11424
xi W^2/t^2 at E=0, closed form: 105.045
xi W^2/t^2 at E=0, discrete chain, W to 0: 105.045
xi W^2/t^2 at E=0, two-valued disorder, W to 0: 105.045
excess of xi over the 96 law: 9.42 %
xi W^2/t^2 at E/t=0.1, W/t=0.1: 95.75
xi W^2/t^2 at E/t=0.5, W/t=0.1: 89.99
xi W^2/t^2 at E/t=1.0, W/t=0.1: 71.99
xi W^2/t^2 at E=0, W/t=0.5: 104.82
xi W^2/t^2 at E=0, W/t=1.0: 104.16
xi W^2/t^2 at E=0, W/t=2.0: 102.43
xi W^2/t^2 from transmission, W/t=1: 104.44
  its standard error: 0.24
offset halving the correction, E t/W^2: 0.1194
EXAMPLE: GaAs/AlGaAs superlattice, rough typical inputs
well, barrier, period: 6.5, 2.5, 9.0 nm
barrier height: 0.25 eV; masses: 0.067, 0.09 m_e
miniband mean energy above well bottom: 55.55 meV
miniband width: 23.22 meV
hopping t: 5.744 meV
level spread W: 10.0 meV
W/t: 1.741
xi, 96 law: 31.67 periods = 285.0 nm
  exp<ln T>, 100 periods: 1.81e-03
xi, 105 law: 34.66 periods = 311.9 nm
  exp<ln T>, 100 periods: 3.12e-03
xi, finite disorder: 33.92 periods = 305.3 nm
  exp<ln T>, 100 periods: 2.75e-03
xi from transmission: 33.89 periods
  its standard error: 0.06 periods
anomaly half-width, weak-disorder law: 2.08 meV
NEGLECTED EFFECTS
second-neighbour hopping: 0.455 meV
energy shift of quarter-wave point: -0.910 meV
hopping change per level change: 0.0205
  resulting change of xi: -0.05 %
nonparabolicity input (rough): 0.6 1/eV
  hopping with heavier well mass: 5.585 meV
level shift for 0.28 nm wider well: -3.00 meV
kT at 4 K: 0.345 meV
  xi at that energy offset: 33.84 periods
kT at 300 K: 25.85 meV
scattering time input (rough): 1.0 ps
  level broadening hbar/tau: 0.658 meV
  path at band-centre velocity: 157.1 nm
field tilting xi by the half-width: 0.0681 kV/cm
```
